Star-of-David 1T-TaS2: supercell geometry and the unpaired electron

**The problem**

In undistorted monolayer 1T-TaS2 the tantalum atoms form a triangular lattice with spacing a. Each Ta is bonded to sulphur atoms above and below, and the composition is two S per Ta. In the star-of-David phase, groups of 13 Ta atoms contract towards their central atom. The repeating cell is spanned by A1 = 3a1 + a2 and by A2, which is A1 turned anticlockwise by 60°. The primitive vectors are

a1 = a(1, 0),  a2 = a(1/2, √3/2).

(a) Verify that the supercell has length √13 a and is rotated by 13.9° from the Ta lattice. Is the opposite rotation possible?

(b) Show that the cell holds 13 Ta atoms, and that the stars cover every Ta site once.

(c) Count the d electrons of one star in a neutral, stoichiometric monolayer.

(d) What does this count prove about unpaired electrons? Which further conditions leave one unpaired electron on each star?

(e) Take the rough values a = 0.336 nm, width of the half-filled band W = 0.045 eV, repulsion between two electrons on one star U = 0.30 eV, and temperature 150 K. Find the cell size and the areal density of unpaired electrons. Estimate how many stars are empty or doubly filled because of hopping or heat.

**Hints**

For (a), use a1·a2 = a²/2. A 60° turn sends a1 to a2 and a2 to a2 − a1.

For (b), give the site m a1 + n a2 the label m − 3n, taken modulo 13. See what the label does when you move by A1 or A2.

For (c), count the electrons outside closed atomic shells, then subtract those that fill the sulphur-derived bands.

For (d), separate what follows from an odd number from what depends on energies. Compare the cost of promoting an electron with the exchange energy gained by aligning spins.

For (e), keep one orbital per star, the one holding the odd electron. Start with two stars and find how often both electrons are on the same one.

**Solution**

**(a) Length and rotation.** For integers m and n,

|m a1 + n a2|² = m²a² + 2mn(a²/2) + n²a² = a²(m² + mn + n²).

With (m, n) = (3, 1) this is a²(9 + 3 + 1) = 13a², so |A1| = √13 a = 3.606a. Turning A1 by 60° gives

A2 = 3a2 + (a2 − a1) = −a1 + 4a2,

whose squared length is a²(1 − 4 + 16) = 13a², as a rotation requires.

In Cartesian components,

A1 = a(3 + 1/2, √3/2) = a(7/2, √3/2).

The angle φ from a1 to A1 therefore obeys

tan φ = (√3/2)/(7/2) = √3/7,  φ = 13.90°.

To find every lattice vector of this length, multiply m² + mn + n² = 13 by four and complete the square:

(2m + n)² + 3n² = 52.

The values n = 0 and n = ±2 would need (2m + n)² = 52 and 40, which are not squares. The values n = ±1, ±3 and ±4 give 2m + n = ±7, ±5 and ±2, all with integer m. Larger |n| makes 3n² exceed 52. There are thus 3·2·2 = 12 vectors. Six are A1 and its 60° rotations. The other six come from exchanging m and n, which reflects the lattice in the line at 30° and sends φ to 60° − φ. Modulo 60°, that is −φ. The opposite rotation is therefore possible, and the two signs are the two mirror domains. Since n = 0 gives no solution, a supercell of this length cannot be aligned with a1.

**(b) Thirteen atoms and complete coverage.** The area of the supercell follows from the cross product:

A1 × A2 = (3a1 + a2) × (−a1 + 4a2) = 12 a1×a2 − a2×a1 = 13 a1×a2.

A primitive cell holds one Ta, so the supercell holds 13 Ta and 26 S.

Now define the label

ℓ = m − 3n (mod 13).

Moving by A1 changes it by 3 − 3 = 0, and moving by A2 changes it by −1 − 12 = −13, which is again zero. Sites related by a supercell vector therefore share a label. The converse also holds: there are 13 classes of sites under supercell translations, and 13 labels, all of which occur (take n = 0 and m = 0 to 12). Each class must then have its own label.

Place a star at the origin. Its members are:

- the centre, with label 0;
- six neighbours at distance a: ±a1, ±a2 and ±(a2 − a1), with labels ±1, ∓3 and ∓4;
- six next neighbours at distance √3 a: ±(a1 + a2), ±(2a2 − a1) and ±(a2 − 2a1), with labels ∓2, ∓7 and ∓5.

Modulo 13, −7 equals 6 and 7 equals −6. The labels are thus 0, ±1, ±2, ±3, ±4, ±5 and ±6, each occurring once. Any Ta site shares its label with one and only one star member. The difference between the two positions is a supercell vector, and it gives the centre of the star to which the site belongs. The stars neither overlap nor leave gaps.

The contraction moves atoms within the cell but does not change this assignment, because each atom can still be named by its undistorted site. If the contraction also alters the mean spacing, a is to be read as the mean Ta spacing in the distorted phase.

**(c) The electron count.** Tantalum has 73 electrons. The xenon core takes 54 and the filled 4f shell 14, which leaves 5. Sulphur has 16 electrons, of which 10 are in the neon core, which leaves 6. The cell therefore has

13·5 + 26·6 = 65 + 156 = 221

valence electrons. Each S contributes one 3s and three 3p orbitals, and hence four bands that hold 8 electrons with spin. If these sulphur-derived bands lie below the partly filled d bands, they take 26·8 = 208 electrons. The remainder is

N_d = 221 − 208 = 13,

or one d electron per Ta.

This does not require fully ionic bonds. Covalent bonding mixes Ta character into the sulphur-derived bands, but the number of bands, and so the number of electrons they hold, stays the same. The parity can be checked without any division into bands: the cell contains 13·73 + 26·16 = 1365 electrons in all, also an odd number.

**(d) From an odd count to one unpaired electron.** Each electron contributes +1/2 or −1/2 to the spin projection, in units of ħ. A sum of 13 such terms is half an odd integer, so the total spin S of an isolated star cannot be zero. At least one electron is unpaired. The count does not exclude three or more.

To see what does, order the cluster orbitals by energy, e1 ≤ e2 ≤ …, with e7 separated from its neighbours. Use the simple exchange model

H = Σ e_i n_i − J S²,  J > 0,

where n_i is the occupation of orbital i and S² has the value S(S + 1). Filling six orbitals in pairs and placing one electron in the seventh gives S = 1/2 and exchange energy −(3/4)J. The cheapest state with three parallel unpaired electrons is reached by moving an electron from orbital 6 to orbital 8. It has S = 3/2 and exchange energy −(15/4)J. The difference is

E(3/2) − E(1/2) = e8 − e6 − 3J.

The state with one unpaired electron is the lower of these two if J < (e8 − e6)/3. A diagonalization for three electrons in three orbitals at energies 0, 0.4 and 1 finds the change of ground state at J = 0.3333, in agreement.

With more orbitals, still higher spins compete. For S = k + 1/2, k electrons are promoted across orbital 7, and the exchange gain relative to S = 1/2 is

J[(k + 1/2)(k + 3/2) − 3/4] = J(k² + 2k).

The low-spin state therefore needs

Σ (e_{7+j} − e_{7−j}) > J(k² + 2k),  j = 1 to k,

for each k from 1 to 6. The case k = 1 is the condition found above. The case k = 2 can be stricter if orbitals 5 and 6, and also 8 and 9, are nearly degenerate. Low spin is an assumption about the energies of the star; the number 13 does not supply it. Granted that assumption,

13 = 2·6 + 1,

and one d electron per star is unpaired.

Spin-orbit coupling, which is strong in tantalum, makes spin an inexact label. The twofold degeneracy of an isolated star survives. For one electron, time reversal T is iσ_y followed by complex conjugation, and its square is −1. For 13 electrons T² = (−1)¹³ = −1. Suppose a level had just one state ψ. Since T commutes with H, Tψ = cψ for some number c. Applying T again and using its antilinearity gives T²ψ = c*cψ = |c|²ψ, which cannot equal −ψ. Every level therefore has at least two states. This is Kramers degeneracy, and it requires zero magnetic field.

There remains the question of whether the odd electron stays on its star. In band theory without magnetic order, each filled band takes two electrons per cell, so 13 electrons fill six bands and half of a seventh: a metal. If the repulsion U is large compared with the width W of that seventh band, the odd electrons localize instead. The state is then a Mott insulator, with one electron held on each star by repulsion.

**(e) Numbers.** The supercell length is

L = 3.606 × 0.336 nm = 1.21 nm,

and its area is

13(√3/2)a² = 1.27 nm² = 1.27 × 10⁻¹⁴ cm².

One unpaired electron per cell gives an areal density of 7.9 × 10¹³ cm⁻².

For the hopping, let the odd-electron orbitals of neighbouring stars be coupled by −t. With x = k·A1 and y = k·A2, the band energy is

ε = −2tC,  C = cos x + cos y + cos(x − y).

The largest value of C is 3, at x = y = 0. The smallest follows from

0 ≤ |1 + e^{ix} + e^{iy}|² = 3 + 2C,

which gives C ≥ −3/2, reached at x = 2π/3, y = 4π/3. The band runs from −6t to 3t for positive t, so W = 9|t| and t = 0.045/9 = 0.005 eV.

Next take two stars with two electrons in a singlet. One basis state has an electron on each star. The other is the symmetric combination of the two states with both electrons on one star. Each of the two spin arrangements in the first state can hop into each of the two doubly filled states. The four amplitudes of size t, with normalization 1/√2 from each basis state, give a coupling of size 4t/2 = 2t. The energies follow from

E(E − U) = 4t²,

with the lower root

E = [U − √(U² + 16t²)]/2.

Since U multiplies the number of doubly filled stars in H, the mean of that number is

D = dE/dU = (1/2)[1 − U/√(U² + 16t²)] ≈ 4t²/U² for |t| ≪ U.

The full expression gives D = 1.11 × 10⁻³ for the present values.

In the layer each star has six neighbours, hence three bonds per star. To second order in t/U, each bond contributes 4t²/U² times the probability that its two spins form a singlet. That probability is at most one, so the doubly filled share is at most 12t²/U². At one electron per star on average, there are as many empty stars as doubly filled ones. Their combined share is therefore at most

24t²/U² = 24(0.005/0.30)² = 6.7 × 10⁻³

at this order. With U/W = 6.7, hopping leaves more than 99% of the stars singly filled within the model.

For heat alone, set t = 0. A star can be empty, singly filled in two spin states, or doubly filled. With chemical potential μ, the weights are 1, 2e^{μ/kT} and e^{(2μ − U)/kT}. An average of one electron requires equal empty and doubly filled weights, so μ = U/2. The share of stars not singly filled is then

2/(2 + 2e^{U/2kT}) = 1/(1 + e^{U/2kT}).

At 150 K, kT = 0.01293 eV and U/2kT = 11.6, which gives 9.1 × 10⁻⁶. Hopping broadens the charge excitations and lowers their gap from U to roughly U − W = 0.255 eV. Giving every charge excitation this lowest energy overestimates the thermal share, yet the result is only about 5 × 10⁻⁵, still far smaller than the estimate for virtual hopping. Heat does disorder the directions of the moments, since that does not require a second electron on a star: the exchange between neighbours, 4t²/U = 3.3 × 10⁻⁴ eV, is about 40 times smaller than kT. With nearly random spins the singlet probability of a bond is close to 1/4, so the hopping share at 150 K is about 6t²/U² = 1.7 × 10⁻³, a quarter of the bound and still well above the thermal share.

**Comparison with real layers.** The values of a, W and U are rough typical ones for this material. The chosen temperature lies below the roughly 180 K at which bulk 1T-TaS2 enters its commensurate star phase on cooling; for a monolayer the stability range can depend on the substrate. The model keeps one orbital per star and omits hopping beyond neighbouring stars, repulsion between stars, disorder and exchange of charge with the substrate. For the same W, longer hops can change the hopping estimate by a factor of about two. The count also assumes a neutral layer, and a gate can change that. A gate that adds 1.0 × 10¹³ electrons per cm² changes the mean count by 0.127 per star. If U is large and each added electron pairs with one already present, the density of singly filled stars falls from 7.9 to 6.9 × 10¹³ cm⁻². This change of about 13% is much larger than either the hopping or the thermal estimate.

**Variation 1: two layers in one cell**

*Two star layers are stacked so that the repeating cell contains one star from each. Must there still be an unpaired electron?*

The cell now has 2·13 = 26 d electrons. An even number allows S = 0, so the parity argument no longer requires a moment. Whether the electrons pair depends on the coupling.

Consider an isolated vertical pair of stars with interlayer hopping t⊥ between the odd-electron orbitals. The singlet energy is the one found in (e), with t replaced by t⊥. In the triplet, the Pauli principle forbids two parallel electrons in the same orbital, so hopping is blocked and the energy is zero. The singlet lies lower by

Δ = [√(U² + 16t⊥²) − U]/2.

For |t⊥| ≪ U, expanding the root gives Δ ≈ 4t⊥²/U: two localized spins coupled antiferromagnetically. For |t⊥| ≫ U, Δ ≈ 2|t⊥| − U/2, dominated by the first term: both electrons occupy the bonding orbital, as in an ordinary band insulator. The isolated pair has a singlet ground state for any nonzero t⊥. In an extended bilayer, coupling within each layer competes with this pairing, so an even count permits a non-magnetic state without proving that it occurs. The statement of one unpaired electron per star therefore belongs to the monolayer and cannot be carried over to stacked layers by counting alone.

**Variation 2: missing sulphur atoms**

*One neutral S atom is removed from a star cell. Does the odd electron disappear? How many stars are affected if 1% of the S sites are empty at random?*

The cell now has 13 Ta and 25 S. Removing the atom takes away 6 valence electrons, but also four bands that held 8. The count outside the remaining sulphur-derived bands is

13·5 + 25·6 − 25·8 = 65 + 150 − 200 = 15.

It rises by two and remains odd. If the cell keeps all its electrons, at least one is still unpaired. The two extra electrons may occupy a level bound to the vacancy or enter the cluster orbitals, and counting does not decide which. If one of them moves to a neighbouring star, the parity of both stars changes.

With 26 S sites per star, a vacancy fraction of 0.01 gives a mean of 26 × 0.01 = 0.26 vacancies per star. The probability of at least one is

1 − 0.99²⁶ = 0.23.

About 23% of the star cells contain a vacancy, although only 1% of the S sites are empty, because each cell contains so many of them. More stars than this lose a Ta–S bond, because each S bonds to three Ta and those at the edge of a star are shared with neighbouring stars. A star is bonded to 42 S atoms: 12 bond to three of its Ta, 12 to two and 18 to one, which accounts for its 36 + 24 + 18 = 78 = 13·6 bonds. The share of stars that lose at least one bond is 1 − 0.99⁴² = 0.34. The vacancies leave on average 2 × 0.26 = 0.52 extra electrons per star. If these were all free to spread through the layer, the change in filling would be about four times that of the gate charge considered above. If they stay bound in pairs at the vacancies, the odd electrons can survive. A vacancy density therefore does not determine the loss of moments until the positions of the vacancy levels are known.

The values used here are collected in the numerical output below.

Table of computed values

```
Supercell length / a: 3.605551
Supercell rotation: 13.8979 degrees
Angle between supercell vectors: 60.0 degrees
Lattice vectors of this length: 12
Ta atoms per supercell: 13
Star: centre 1, inner ring 6, outer ring 6
S atoms per supercell: 26
Valence electrons per Ta: 5
Valence electrons per S: 6
All valence electrons: 221
Electrons in filled S bands: 208
d electrons per star: 13
All electrons per supercell: 1365
Electron pairs: 6; left over: 1
S^2 at weak exchange: 0.75 hbar^2
S^2 at strong exchange: 3.75 hbar^2
Low-spin limit J/(e8-e6): 0.3333
d electrons in a two-layer cell: 26
Lattice constant a (rough input): 0.336 nm
Supercell length: 1.211 nm
Supercell area: 1.271 nm^2
Unpaired-electron density: 7.87e+13 cm^-2
Flat-band width W (rough input): 0.045 eV
Bandwidth / hopping: 9.000
Hopping t: 0.0050 eV
Repulsion U (rough input): 0.30 eV
Ratio U/W: 6.67
Double occupancy per singlet bond: 1.107e-03
Virtual empty+double share, upper estimate: 6.67e-03
Temperature: 150 K
Thermal energy kT: 0.01293 eV
Thermal empty+double share: 9.12e-06
Gate density: 1.0e+13 cm^-2
Gate change per star: 0.127 electrons
S vacancy fraction: 1.0 percent
Mean S vacancies per star: 0.26
Stars with an S vacancy: 23.0 percent
d-count with one S vacancy: 15
```
